# The trust-region step: secular equation, hard case and Moré–Sorensen construction: a program that tests the result

```python
# Trust-region subproblem: minimize m(s) = g.s + s.H s/2 over |s| <= D (D = radius).
# Result under test: s is a global minimizer iff (H+lam I)s = -g, lam >= 0,
# lam (D-|s|) = 0 and A = H+lam I is positive semidefinite. h_i, v_i: eigenpairs of H,
# gam_i = v_i.g. Easy case: sum gam_i^2/(h_i+lam)^2 = D^2, solved by Newton on
# phi = 1/|s| with A = L L^T, L w = s. Hard case: gam_1 = 0, lam = -h_1,
# s = p +- tau v_1, p = -pinv(H-h_1) g, tau^2 = D^2-|p|^2. More-Sorensen bound,
# for lam >= 0 with A positive definite, where p now stands for -inv(A) g:
# K = |L^T p|^2 + lam D^2, m* >= -K/2, m(p+z) = -K/2 + |L^T z|^2/2 on |p+z| = D.
# Example: planar distorted NH3, RHF/cc-pVDZ. Units: bohr, hartree (Eh).
import numpy as np, sympy as sp, mpmath as mp
from numpy.linalg import norm, eigh, eigvalsh, solve
from scipy.linalg import null_space, cholesky, solve_triangular, cho_solve
from scipy.optimize import brentq, minimize
from scipy.constants import physical_constants as pc, N_A
from pyscf import gto, scf, lib
from pyscf import grad, hessian
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
rng = np.random.default_rng(7)
ANG = 1e-10 / pc['Bohr radius'][0]
KJ = pc['Hartree energy'][0] * N_A / 1e3
def model(H, g, s): return g @ s + 0.5 * s @ H @ s
def row(a, f="%.5f"): return " ".join(f % x for x in a)

def trust_step(H, g, D):
    """Step from the characterization theorem, in the eigenbasis."""
    h, V = eigh(H); gam = V.T @ g; d = h - h[0]
    if h[0] > 0 and norm(gam / h) <= D:
        return 0.0, -V @ (gam / h), 'interior'
    low = d < 1e-9
    lo = h[0]
    if h[0] <= 0:
        if norm(gam[low]) < 1e-11:
            gam[low] = 0.0
            p = np.zeros_like(gam); p[~low] = -gam[~low] / d[~low]
            if norm(p) <= D:
                p[0] = np.sqrt(D**2 - p @ p)
                return -h[0], V @ p, 'hard'
            lo = 1e-300
        else:
            lo = 0.5 * norm(gam[low]) / D
    mu = brentq(lambda x: 1 / norm(gam / (d + x)) - 1 / D, lo, 2 * norm(g) / D,
                xtol=1e-17, rtol=1e-15)
    return mu - h[0], -V @ (gam / (d + mu)), 'easy'

def brute(H, g, D, starts=8):
    """Direct multistart minimization over the ball, s = D sin(t) u/|u|."""
    sc = norm(g) * D + norm(H, 2) * D**2
    def f(x):
        r = norm(x[1:]); u = x[1:] / r; s = D * np.sin(x[0]) * u; G = g + H @ s
        jac = np.concatenate(([D * np.cos(x[0]) * (G @ u)],
                              D * np.sin(x[0]) * (G - u * (u @ G)) / r))
        return model(H, g, s) / sc, jac / sc
    best = None
    for k in range(starts):
        u = rng.normal(size=len(g)); u /= norm(u)
        for sg in (1, -1):
            r = minimize(f, np.concatenate(([1.0], sg * u)), jac=True, method='BFGS',
                         options={'gtol': 1e-10})
            if best is None or r.fun < best.fun: best = r
    return D * np.sin(best.x[0]) * best.x[1:] / norm(best.x[1:])

def check_global(H, g, D):
    lam, s, kind = trust_step(H, g, D)
    sb = brute(H, g, D)
    assert norm(s) <= D * (1 + 1e-12)
    assert abs(model(H, g, s) - model(H, g, sb)) < 1e-9 * max(1, D**2)
    assert abs(model(H, g, sb) - (0.5 * g @ s - 0.5 * lam * D**2)) < 1e-9 * max(1, D**2)
    G = g + H @ sb; lb = -(sb @ G) / (sb @ sb)   # multiplier read off the brute-force point
    assert lb > -1e-5 and norm(G + lb * sb) < 1e-4 and abs(lb * (D - norm(sb))) < 1e-5
    assert eigvalsh(H)[0] + lb > -1e-5 and abs(lb - lam) < 1e-4
    if kind == 'easy':
        h = eigvalsh(H)
        assert norm(g) / D - h[-1] - 1e-10 <= lam <= norm(g) / D - h[0] + 1e-10
    return kind, lb

# symbolic identity for m(w)-m(s)
l = sp.Symbol('l'); Hs = sp.Matrix(3, 3, lambda i, j: sp.Symbol('h%d%d' % (min(i, j), max(i, j))))
ss, ws = sp.Matrix(sp.symbols('s0:3')), sp.Matrix(sp.symbols('w0:3'))
As = Hs + l * sp.eye(3); gs = -As * ss
ms = lambda x: (gs.T * x + x.T * Hs * x / 2)[0]
assert sp.expand(ms(ws) - ms(ss) - ((ws - ss).T * As * (ws - ss))[0] / 2
                 - l * (ss.dot(ss) - ws.dot(ws)) / 2) == 0

# random problems: definite, indefinite, simple and degenerate hard case, g = 0
count = {'interior': 0, 'easy': 0, 'hard': 0}
for k in range(21):
    Q = np.linalg.qr(rng.normal(size=(4, 4)))[0]; gam = rng.normal(size=4); t = k % 5
    h = np.sort(rng.uniform(0.5, 3, 4))
    if t == 0: D = 1.5 * norm(gam / h)
    if t == 1: D = 0.5 * norm(gam / h)
    if t == 2: h[0] = -1.0; D = rng.uniform(0.5, 2)
    if t == 3: h[0] = -1.0; gam[0] = 0; D = 1.5 * norm(gam[1:] / (h[1:] + 1))
    if t == 4: h[:2] = -1.0; gam[:2] = 0; D = 1.5 * norm(gam[2:] / (h[2:] + 1))
    if k == 20: h[0] = -1.0; gam[:] = 0; D = 1.0
    kind, _ = check_global(Q @ np.diag(h) @ Q.T, Q @ gam, D)
    assert kind == ('hard' if k == 20 else ['interior', 'easy', 'easy', 'hard', 'hard'][t])
    count[kind] += 1
print("random 4D problems matched to brute force:", count)

# 2D model with a local non-global minimizer
H2, g2 = np.diag([-2.0, 1.0]), np.array([0.5, 0.5])
e = lambda a: np.array([np.cos(a), np.sin(a)])
dm = lambda a: (g2 + H2 @ e(a)) @ e(a + np.pi / 2)
grid = np.linspace(-2, 2 * np.pi - 2, 2001)
mins = [brentq(dm, a, b, xtol=1e-14) for a, b in zip(grid[:-1], grid[1:]) if dm(a) < 0 < dm(b)]
res = sorted((model(H2, g2, e(a)), -e(a) @ (g2 + H2 @ e(a)), a) for a in mins)
assert len(res) == 2 and res[0][1] > 2 and 0 < res[1][1] < 2
assert abs(res[0][1] - trust_step(H2, g2, 1.0)[0]) < 1e-9
print("2D model (dimensionless): H = diag(-2,1), g = (0.5,0.5), D = 1")
for name, r in zip(("global", "local "), res):
    print(" %s s = %s  m = %.5f  lam = %.5f  min eig A = %.5f" % (name, row(e(r[2])), r[0], r[1], r[1] - 2))

# NH3, planar, RHF/cc-pVDZ
bonds, azim = np.array([0.95, 0.97, 1.00]), np.radians([0, 115, 235])
X0 = np.zeros((4, 3)); X0[1:, 0] = bonds * ANG * np.cos(azim); X0[1:, 1] = bonds * ANG * np.sin(azim)
def rhf(x):
    mol = gto.M(atom=list(zip("NHHH", x.reshape(4, 3).tolist())), unit='Bohr',
                basis='cc-pvdz', verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-12; mf.conv_tol_grad = 1e-8
    mf.kernel(); assert mf.converged
    return mf
x0 = X0.ravel(); mf0 = rhf(x0); E0 = mf0.e_tot
gc = mf0.nuc_grad_method().kernel().ravel()
Hc = mf0.Hessian().kernel().transpose(0, 2, 1, 3).reshape(12, 12); Hc = (Hc + Hc.T) / 2
iz = np.arange(2, 12, 3); ip = np.setdiff1d(np.arange(12), iz)
noise_g, noise_H = abs(gc[iz]).max(), abs(Hc[np.ix_(ip, iz)]).max()
assert noise_g < 1e-8 and noise_H < 1e-6          # mirror symmetry, up to solver noise
gc[iz] = 0; Hc[np.ix_(ip, iz)] = 0; Hc[np.ix_(iz, ip)] = 0
TR = np.array([np.tile(a, 4) for a in np.eye(3)] +
              [np.cross(a, X0 - X0.mean(0)).ravel() for a in np.eye(3)])
assert abs(TR @ gc).max() < 1e-6
B = null_space(TR); H, g = B.T @ Hc @ B, B.T @ gc; I = np.eye(6)
h, V = eigh(H); gam = V.T @ g; v1 = V[:, 0]
assert h[0] < 0 < h[1] and norm((B @ v1)[ip]) < 1e-9 and abs(gam[0]) < 1e-12
dr = rng.normal(size=6); dr /= norm(dr); st = 1e-3
for d in (v1, dr):                                 # finite differences, error O(st^2)
    a, b = rhf(x0 + st * B @ d), rhf(x0 - st * B @ d)
    assert abs((a.e_tot - b.e_tot) / (2 * st) - g @ d) < 1e-5
    dg = a.nuc_grad_method().kernel().ravel() - b.nuc_grad_method().kernel().ravel()
    assert norm(B.T @ dg / (2 * st) - H @ d) < 2e-5
print("NH3 planar RHF/cc-pVDZ: bonds 0.95 0.97 1.00 Angstrom, angles 115 120 125 deg")
print("E0 = %.7f Eh" % E0)
print("symmetry noise: max|g_z| = %.0e Eh/bohr, max|H_coupling| = %.0e Eh/bohr^2" % (noise_g, noise_H))
print("h_i (Eh/bohr^2):", row(h))
print("|gam_i| (Eh/bohr):", row(abs(gam)))
print("|g| = %.5f Eh/bohr; unshifted Newton step length = %.5f bohr" % (norm(g), norm(solve(H, g))))
p = -np.linalg.pinv(H - h[0] * I, rcond=1e-10) @ g; Dc = norm(p)
assert abs(norm(solve(H + (1e-6 - h[0]) * I, g)) - Dc) < 1e-5
print("|p_i| (bohr):", row(abs(V.T @ p)))
print("critical radius Dc = |p| = %.5f bohr" % Dc)
De, Dh = 0.05, 0.30
assert De < Dc < Dh

def chol(lam):
    L = cholesky(H + lam * I, lower=True); s = -cho_solve((L, True), g)
    return L, s, solve_triangular(L, s, lower=True)
def newton(lam, D):
    L, s, w = chol(lam); return lam + (s @ s) / (w @ w) * (norm(s) - D) / D
def phi12(lam):
    L, s, w = chol(lam); y = cho_solve((L, True), s); n = norm(s)
    return (w @ w) / n**3, 3 * ((w @ w)**2 - n**2 * (y @ y)) / n**5
mp.mp.dps = 30; Hm, gm = mp.matrix(H.tolist()), mp.matrix(g.tolist())
phi = lambda x: 1 / mp.norm(mp.lu_solve(Hm + x * mp.eye(6), gm))
for lam in (-h[0] + 0.02, -h[0] + 0.3, -h[0] + 2.0):
    f1, f2 = phi12(lam)
    assert abs(f1 / float(mp.diff(phi, lam)) - 1) < 1e-8 and f1 > 0
    assert abs(f2 / float(mp.diff(phi, lam, 2)) - 1) < 1e-7 and f2 < 0

# easy case
le, se, kind = trust_step(H, g, De); assert kind == 'easy'
_, lb = check_global(H, g, De)
print("EASY D = %.2f bohr; bounds on lam: %.5f to %.5f Eh/bohr^2" % (De, norm(g) / De - h[-1], norm(g) / De - h[0]))
lam = -h[0] + 0.01; assert norm(chol(lam)[1]) > De
for k in range(12):
    n = norm(chol(lam)[1])
    print(" iter %d lam = %.10f Eh/bohr^2  |s| = %.10f bohr" % (k, lam, n))
    if abs(n - De) < 1e-12: break
    new = newton(lam, De); assert lam - 1e-12 <= new <= le + 1e-11; lam = new
assert abs(lam - le) < 1e-10
f1, f2 = phi12(le); C = (le - newton(le - 1e-3, De)) / 1e-6
assert abs(C / (-f2 / (2 * f1)) - 1) < 2e-2        # next order is O(1e-3)
print(" quadratic constant: observed %.4f, -phi''/(2phi') = %.4f bohr^2/Eh" % (C, -f2 / (2 * f1)))
mfe = rhf(x0 + B @ se); me = model(H, g, se); assert abs(v1 @ se) < 1e-10
print(" lam = %.6f (brute force %.6f) Eh/bohr^2; min eig A = %.6f Eh/bohr^2" % (le, lb, le + h[0]))
print(" m* = %.7f Eh; true dE = %.7f Eh; ratio = %.4f" % (me, mfe.e_tot - E0, (mfe.e_tot - E0) / me))
for D in (De, Dh):
    mv = [model(H, g, trust_step(H, g, D + q)[1]) for q in (1e-5, -1e-5)]
    assert abs((mv[0] - mv[1]) / 2e-5 + trust_step(H, g, D)[0] * D) < 1e-7
assert norm(trust_step(H, g, 1e-5)[1] / 1e-5 + g / norm(g)) < 1e-3

# hard case
lh, sh, kind = trust_step(H, g, Dh); assert kind == 'hard'
_, lb = check_global(H, g, Dh)
tau = np.sqrt(Dh**2 - Dc**2); mh = model(H, g, sh)
assert abs(abs(v1 @ brute(H, g, Dh)) - tau) < 1e-5
Ep, Em, Epl = (rhf(x0 + B @ s).e_tot - E0 for s in (p + tau * v1, p - tau * v1, p))
assert abs(Ep - Em) < 1e-9 and Ep < Epl < 0
Xn = (x0 + B @ sh).reshape(4, 3); nr = np.cross(Xn[2] - Xn[1], Xn[3] - Xn[1])
print("HARD D = %.2f bohr; lam = %.6f (brute force %.6f) Eh/bohr^2" % (Dh, lh, lb))
print(" tau = %.5f bohr; N height over H3 plane = %.5f bohr" % (tau, abs((Xn[0] - Xn[1]) @ nr) / norm(nr)))
print(" g.p/2 = %.7f Eh; lam D^2/2 = %.7f Eh" % (0.5 * g @ p, 0.5 * lh * Dh**2))
print(" m* = %.7f Eh = %.2f kJ/mol" % (mh, mh * KJ))
print(" true dE(+tau) = %.7f, dE(-tau) = %.7f Eh = %.2f kJ/mol; ratio = %.4f" % (Ep, Em, Ep * KJ, Ep / mh))
print(" planar step p alone: m = %.7f Eh; true dE = %.7f Eh = %.2f kJ/mol" % (model(H, g, p), Epl, Epl * KJ))

# More-Sorensen approximate step
lam = -h[0] + 0.01; L, pl, w = chol(lam); ln = newton(lam, Dh); failed = False
try: cholesky(H + ln * I, lower=True)
except np.linalg.LinAlgError: failed = True
assert failed and ln < -h[0]
z = rng.normal(size=6)
for k in range(3): z = cho_solve((L, True), z); z /= norm(z)
b, c = pl @ z, Dh**2 - pl @ pl
t = c / (b + np.copysign(np.sqrt(b * b + c), b)); roots = np.roots([1, 2 * b, -c])
assert abs(norm(pl + t * z) - Dh) < 1e-12 and abs(abs(t) - abs(roots).min()) < 1e-10
Kf = lambda x: norm(chol(x)[0].T @ chol(x)[1])**2 + x * Dh**2
K = Kf(lam); Rz = norm(L.T @ z)**2; sig = t * t * Rz / K; ma = model(H, g, pl + t * z)
assert abs(ma - (-K / 2 + t * t * Rz / 2)) < 1e-13
assert -K / 2 <= mh <= ma <= (1 - sig) * mh and lam - Rz <= -h[0] + 1e-14
assert abs(-(Kf(lam + 1e-5) - Kf(lam - 1e-5)) / 4e-5 + c / 2) < 1e-8
assert abs(-Kf(-h[0] + 1e-7) / 2 - mh) < 1e-7
for x in (le - 0.05, le + 0.05, le):
    assert -(Kf(x) + x * (De**2 - Dh**2)) / 2 <= me + 1e-13
assert abs((Kf(le) + le * (De**2 - Dh**2)) / 2 + me) < 1e-12
print("MORE-SORENSEN lam = %.6f; Newton would give %.6f Eh/bohr^2 (Cholesky fails)" % (lam, ln))
print(" |p(lam)| = %.5f bohr; |tau| = %.5f bohr; |L^T z|^2 = %.7f Eh/bohr^2" % (norm(pl), abs(t), Rz))
print(" lower bound on -h_1 = %.7f; -h_1 = %.7f Eh/bohr^2" % (lam - Rz, -h[0]))
print(" -K/2 = %.7f Eh; m(p+z) = %.7f Eh; sigma = %.5f" % (-K / 2, ma, sig))
print(" (1-sigma) m* = %.7f Eh; m(p+z)/m* = %.6f" % ((1 - sig) * mh, ma / mh))

# near-hard limit
for eps in (1e-3, 1e-5):
    ge = g + eps * v1; lq, sq, kind = trust_step(H, ge, Dh); assert kind == 'easy' and v1 @ sq < 0
    check_global(H, ge, Dh)
    dmq = model(H, ge, sq) - mh
    assert abs((lq + h[0]) * tau / eps - 1) < 20 * eps and abs(dmq / (-eps * tau) - 1) < 20 * eps
    print("NEAR-HARD eps = %.0e Eh/bohr: lam+h_1 = %.5e, eps/tau = %.5e Eh/bohr^2" % (eps, lq + h[0], eps / tau))
    print("  m*(eps)-m*(0) = %.5e, -eps tau = %.5e Eh" % (dmq, -eps * tau))

# quasi-Newton updates from a symmetric step, with the true gradient change
y = B.T @ mfe.nuc_grad_method().kernel().ravel() - g; B0 = 0.5 * I; r = y - B0 @ se
bf = B0 + np.outer(y, y) / (y @ se) - np.outer(B0 @ se, B0 @ se) / (se @ B0 @ se)
sr = B0 + np.outer(r, r) / (r @ se)
for U in (bf, sr):
    assert norm(U @ se - y) < 1e-10 and norm(U - B0) > 1e-2 and norm(U @ v1 - 0.5 * v1) < 1e-6
print("start Hessian 0.5 I: v1.B.v1 BFGS = %.5f, SR1 = %.5f, exact = %.5f Eh/bohr^2"
      % (v1 @ bf @ v1, v1 @ sr @ v1, h[0]))
print("verified")
```

Printed output:

```
random 4D problems matched to brute force: {'interior': 4, 'easy': 8, 'hard': 9}
2D model (dimensionless): H = diag(-2,1), g = (0.5,0.5), D = 1
 global s = -0.98977 -0.14265  m = -1.53569  lam = 2.50517  min eig A = 0.50517
 local  s = 0.97962 -0.20084  m = -0.55010  lam = 1.48960  min eig A = -0.51040
NH3 planar RHF/cc-pVDZ: bonds 0.95 0.97 1.00 Angstrom, angles 115 120 125 deg
E0 = -56.1807693 Eh
symmetry noise: max|g_z| = 2e-16 Eh/bohr, max|H_coupling| = 1e-16 Eh/bohr^2
h_i (Eh/bohr^2): -0.16287 0.13226 0.14759 0.60577 1.50627 1.75253
|gam_i| (Eh/bohr): 0.00000 0.01816 0.00483 0.03049 0.03687 0.05542
|g| = 0.07559 Eh/bohr; unshifted Newton step length = 0.15510 bohr
|p_i| (bohr): 0.00000 0.06153 0.01557 0.03967 0.02209 0.02893
critical radius Dc = |p| = 0.08323 bohr
EASY D = 0.05 bohr; bounds on lam: -0.24070 to 1.67470 Eh/bohr^2
 iter 0 lam = 0.1728731962 Eh/bohr^2  |s| = 0.0813234059 bohr
 iter 1 lam = 0.4490071806 Eh/bohr^2  |s| = 0.0535412924 bohr
 iter 2 lam = 0.5155516686 Eh/bohr^2  |s| = 0.0500803046 bohr
 iter 3 lam = 0.5172439678 Eh/bohr^2  |s| = 0.0500000444 bohr
 iter 4 lam = 0.5172449050 Eh/bohr^2  |s| = 0.0500000000 bohr
 quadratic constant: observed 0.3265, -phi''/(2phi') = 0.3260 bohr^2/Eh
 lam = 0.517245 (brute force 0.517245) Eh/bohr^2; min eig A = 0.354372 Eh/bohr^2
 m* = -0.0023445 Eh; true dE = -0.0023869 Eh; ratio = 1.0181
HARD D = 0.30 bohr; lam = 0.162873 (brute force 0.162873) Eh/bohr^2
 tau = 0.28822 bohr; N height over H3 plane = 0.33281 bohr
 g.p/2 = -0.0024102 Eh; lam D^2/2 = 0.0073293 Eh
 m* = -0.0097395 Eh = -25.57 kJ/mol
 true dE(+tau) = -0.0073204, dE(-tau) = -0.0073204 Eh = -19.22 kJ/mol; ratio = 0.7516
 planar step p alone: m = -0.0029743 Eh; true dE = -0.0030486 Eh = -8.00 kJ/mol
MORE-SORENSEN lam = 0.172873; Newton would give -0.148420 Eh/bohr^2 (Cholesky fails)
 |p(lam)| = 0.08132 bohr; |tau| = 0.28877 bohr; |L^T z|^2 = 0.0100000 Eh/bohr^2
 lower bound on -h_1 = 0.1628732; -h_1 = 0.1628732 Eh/bohr^2
 -K/2 = -0.0101556 Eh; m(p+z) = -0.0097387 Eh; sigma = 0.04105
 (1-sigma) m* = -0.0093396 Eh; m(p+z)/m* = 0.999921
NEAR-HARD eps = 1e-03 Eh/bohr: lam+h_1 = 3.46719e-03, eps/tau = 3.46953e-03 Eh/bohr^2
  m*(eps)-m*(0) = -2.88321e-04, -eps tau = -2.88224e-04 Eh
NEAR-HARD eps = 1e-05 Eh/bohr: lam+h_1 = 3.46950e-05, eps/tau = 3.46953e-05 Eh/bohr^2
  m*(eps)-m*(0) = -2.88225e-06, -eps tau = -2.88224e-06 Eh
start Hessian 0.5 I: v1.B.v1 BFGS = 0.50000, SR1 = 0.50000, exact = -0.16287 Eh/bohr^2
verified
```
